# Alumina film density from its X-ray critical angle

## Question

I have an exercise on X-ray reflectivity of an alumina film grown by atomic layer deposition. The film is illuminated with copper K-alpha radiation, and its critical angle is given as 0.249 degree. I am to infer the mass density, neglecting absorption and anomalous dispersion. The answer is supposed to come out near 3.0 g/cm³.

I get about 0.75 g/cm³. I halved the angle first, because our diffractometer plots everything against $2\theta$. But even if that is my mistake, there are things I don't understand:

1. Why is there total reflection at all, when the beam arrives from air and the film is the denser material?
2. X-rays respond to electrons. How does a mass come out?
3. On a measured curve, where is the critical angle? May I take the point where the reflectivity has dropped to one half?
4. How far should I trust the result for a real film, perhaps 10 or 20 nm thick, on silicon?

## Answer

The halving is your mistake. The critical angle is the grazing angle $\theta$ between the incident beam and the surface. The detector stands at $2\theta$, so this edge appears at 0.498 degree on a $2\theta$ axis. The density goes as the square of the angle, as shown below, so halving the angle divides the density by four.

### Why the film has an index below one

Take each electron as free. This is reasonable when the photon energy, here 8.048 keV, is well above the binding energies. In Hartree atomic units the electron has mass 1 and charge $-1$. In a field $E\cos\omega t$ it obeys

$$\ddot x=-E\cos\omega t .$$

Try $x=A\cos\omega t$. Then $-\omega^2A=-E$, so $A=E/\omega^2$. The displacement is along the field, but the charge is negative, so the dipole moment $-x$ points against the field:

$$-x=-\frac{E}{\omega^2}\cos\omega t .$$

With $n_e$ electrons per volume, the polarization amplitude is $P=-n_eE/\omega^2$. In these units the permittivity relative to vacuum is $\varepsilon=1+4\pi P/E$, hence

$$\varepsilon=1-\frac{4\pi n_e}{\omega^2}.$$

Now insert $\omega=2\pi c/\lambda$, with $\lambda$ the vacuum wavelength:

$$\frac{4\pi n_e}{\omega^2}=\frac{4\pi n_e\lambda^2}{4\pi^2c^2}=\frac{n_e\lambda^2}{\pi c^2}.$$

The classical electron radius is $r_e=1/c^2$ in Hartree units. Therefore

$$\varepsilon=1-\frac{r_e\lambda^2n_e}{\pi}.$$

The product $r_e\lambda^2n_e$ has no dimension, so any one length unit will do from here on. I use nm.

The refractive index is $n=\sqrt\varepsilon\approx1-\delta$, with $\delta=r_e\lambda^2n_e/(2\pi)$. It is below one, so for X-rays the vacuum is the optically denser side. That answers your first question.

You may wonder why an average electron density suffices when the wavelength is as short as an atomic spacing. Specular reflection changes only the normal component of the wave vector, by $2k\sin\theta$ with $k=2\pi/\lambda$. The corresponding length is $\lambda/(2\sin\theta)$, about 18 nm at the critical angle. Atomic detail is averaged out on that scale.

### The critical angle

Let $z$ point into the film and let the electric field lie parallel to the surface. Write the field as $\psi(z)e^{ikx\cos\theta}$, with time factor $e^{-i\omega t}$. The dependence on $x$ must be the same on both sides of a flat surface. Inside the film the wave equation then gives

$$\psi''+q^2\psi=0,\qquad q^2=k^2(\varepsilon-\cos^2\theta)=k^2\left[\sin^2\theta-(1-\varepsilon)\right].$$

The sign of $q^2$ changes at

$$\sin^2\theta_c=1-\varepsilon=\frac{r_e\lambda^2n_e}{\pi}.$$

Outside, the normal wave number is $k_0=k\sin\theta$ and $\psi=e^{ik_0z}+re^{-ik_0z}$. Inside a thick film $\psi=te^{iqz}$. Continuity of $\psi$ and $\psi'$ at $z=0$ requires

$$1+r=t,\qquad k_0(1-r)=qt .$$

Eliminating $t$ gives $k_0(1-r)=q(1+r)$, so

$$r=\frac{k_0-q}{k_0+q}.$$

Below $\theta_c$, $q=i\kappa$ with $\kappa=k\sqrt{\sin^2\theta_c-\sin^2\theta}$. Numerator and denominator are then complex conjugates, and $R=|r|^2=1$. The field still enters the film, but its intensity decays as $e^{-2\kappa z}$. As $\theta\to0$ the decay length $1/(2\kappa)$ tends to $\lambda/(4\pi\sin\theta_c)$, about 2.8 nm. As $\theta\to\theta_c$ it grows without limit in this lossless model, which will matter for thin films.

Far above the edge, but still at small angles, expand the root:

$$\frac{q}{k_0}=\sqrt{1-\frac{\theta_c^2}{\theta^2}}\approx1-\frac{\theta_c^2}{2\theta^2},\qquad r\approx\frac{\theta_c^2}{4\theta^2},\qquad R\approx\left(\frac{\theta_c}{2\theta}\right)^4 .$$

A smooth, thick film thus loses a factor approaching 16 in reflectivity each time the angle doubles. The exact formula gives about 20 from $2\theta_c$ to $4\theta_c$ and about 17 from $4\theta_c$ to $8\theta_c$.

### From electrons to mass

Solve the critical-angle condition for the electron density:

$$n_e=\frac{\pi\sin^2\theta_c}{r_e\lambda^2}.$$

The mass enters through the composition, which you must know or assume. One Al₂O₃ unit has $Z=2\times13+3\times8=50$ electrons and molar mass $M=101.961$ g/mol. There are $n_e/Z$ units per volume, each of mass $M/N_A$, where $N_A$ is the Avogadro constant. So

$$\rho=\frac{n_e}{Z}\frac{M}{N_A}=\frac{\pi M\sin^2\theta_c}{ZN_Ar_e\lambda^2}.$$

For the numbers, use the K-alpha1 line, $\lambda=0.154059$ nm, and $r_e=2.81794\times10^{-6}$ nm. The angle is 4.3459 mrad, so $\sin^2\theta_c=1.8886\times10^{-5}$ and $\delta=9.443\times10^{-6}$. Then

$$n_e=\frac{\pi\,(1.8886\times10^{-5})}{(2.81794\times10^{-6})(0.154059)^2}\ \text{nm}^{-3}=887.1\ \text{nm}^{-3}.$$

Since 1 cm³ is $10^{21}$ nm³,

$$\rho=\frac{887.1\times10^{21}}{50}\times\frac{101.961}{6.02214\times10^{23}}\ \text{g/cm}^3=3.004\ \text{g/cm}^3 .$$

**The inferred density is 3.00 g/cm³, or 3.00 × 10³ kg/m³.** Replacing $\sin\theta_c$ by $\theta_c$ in radians would change it by a relative $6\times10^{-6}$, which is of no concern.

The angle itself matters far more. From $\rho\propto\sin^2\theta_c$,

$$\frac{d\rho}{\rho}=2\cot\theta_c\,d\theta_c\approx\frac{2\,d\theta_c}{\theta_c}.$$

An error of 0.005 degree gives $2\times0.005/0.249=4.0$ percent. The density then lies between 2.88 and 3.13 g/cm³, so a third digit needs a well-aligned zero of angle.

### Why half reflectivity is not the critical angle

For a thick, lossless film, $r$ is real and positive above the edge. Setting $R=1/2$ means $r=1/\sqrt2$. Solving the formula for $r$ gives

$$\frac q{k_0}=\frac{1-r}{1+r}=\frac{\sqrt2-1}{\sqrt2+1}=(\sqrt2-1)^2=0.1716 .$$

But $q^2/k_0^2=1-\sin^2\theta_c/\sin^2\theta$, so the half-reflectivity angle satisfies

$$\frac{\sin\theta_{1/2}}{\sin\theta_c}=\frac1{\sqrt{1-0.1716^2}}=1.01505 .$$

If you insert $\theta_{1/2}$ as though it were $\theta_c$, the density becomes 3.095 g/cm³, which is 3.0 percent too high relative to 3.004 g/cm³. For a smooth film several hundred nanometres thick, with an edge that the instrument resolves sharply, divide the half-reflectivity angle by 1.015 first. Angular blurring moves the half-reflectivity point upward, so the factor is not exact for a measured curve. For a thick absorbing film, a Gaussian resolution of 0.01 degree full width at half maximum makes the density read this way about 0.8 percent too high.

This was tested without the formula for $r$. The wave equation was integrated numerically through a film 3000 nm deep, with absorption rising gradually towards its back. The permittivity came from a density of 3.004 g/cm³ and the free-electron response. Half reflectivity occurred at 0.25275 degree, and division by 1.01505 returned 0.24900 degree.

### What the exercise neglects

**Dispersion.** Inner electrons are bound. With a restoring force the equation of motion is $\ddot x+\omega_0^2x=-E\cos\omega t$, and its steady solution has amplitude $E/(\omega^2-\omega_0^2)$. Relative to a free electron the response is larger by the factor

$$\frac1{1-\omega_0^2/\omega^2}$$

when $\omega>\omega_0$. For $\omega_0=0.2\,\omega$ this is 1.042. The aluminium K edge, roughly 1.6 keV, is at about that ratio, so a positive correction is plausible. A real absorption edge is not a single oscillator, so I use rough scattering-factor corrections instead: $f'=0.2$ electron for Al and 0.05 for O. One formula unit then acts as $50+2(0.2)+3(0.05)=50.55$ electrons. The same angle now implies 2.97 g/cm³, a change of −1.1 percent.

**Absorption.** Write $n=1-\delta+i\beta$. With rough values $f''=0.25$ for Al and 0.03 for O, the ratio is

$$\frac\beta\delta=\frac{2(0.25)+3(0.03)}{50}=0.0118 .$$

At the nominal $\theta_c$ the real part of $q^2$ vanishes, but $q^2\approx2i\beta k^2$ remains. Since $k_0^2\approx2\delta k^2$ there,

$$\frac q{k_0}=\sqrt{0.0118\,i}=0.077(1+i),\qquad R=\left|\frac{1-q/k_0}{1+q/k_0}\right|^2=0.74 .$$

The sharp corner is therefore rounded off. The half-reflectivity point hardly moves, from 0.25275 to 0.25261 degree, which lowers the density read from it by 0.11 percent.

**Wavelength and composition.** If K-alpha1 and K-alpha2 are not separated, the mean wavelength is slightly longer. Taking K-alpha2 as roughly 0.25 percent longer, with one third of the intensity, lowers the density by 0.17 percent. Hydrogen left from the growth has more electrons per unit mass than alumina. An assumed 0.2 H₂O per Al₂O₃ lowers the inferred density by 0.45 percent at fixed critical angle.

### A thin film on silicon

Silicon has 699.2 electrons per nm³, fewer than this film, so its critical angle is smaller: 0.2210 degree. Between 0.2210 and 0.249 degree the wave decays in the film but can propagate in the silicon. If the film is thin, it tunnels through.

To see how much, neglect absorption and let $k_s$ be the normal wave number in silicon. Normalize the transmitted wave to one at the back of the film, $z=d$. Matching value and slope there gives, inside the film,

$$\psi=\cos q(z-d)+\frac{ik_s}{q}\sin q(z-d).$$

At the surface this yields

$$\psi(0)=\cos qd-\frac{ik_s}{q}\sin qd,\qquad \psi'(0)=q\sin qd+ik_s\cos qd .$$

The incident amplitude is $\frac12[\psi(0)+\psi'(0)/(ik_0)]$, because this combination removes the reflected wave. It equals

$$\frac12\left[\left(1+\frac{k_s}{k_0}\right)\cos qd-i\left(\frac{k_s}{q}+\frac q{k_0}\right)\sin qd\right].$$

The transmitted fraction of the power is $k_s/k_0$ divided by the squared magnitude of this amplitude:

$$T=\frac{4k_0k_s}{(k_0+k_s)^2\cos^2qd+(q+k_0k_s/q)^2\sin^2qd},\qquad R=1-T .$$

Exactly at $\theta_c$, $q\to0$ and $\sin(qd)/q\to d$, so

$$T=\frac{4k_0k_s}{(k_0+k_s)^2+(k_0k_sd)^2}.$$

Here $k_0=0.177$ nm⁻¹ and $k_s=k_0\sqrt{1-699.2/887.1}=0.0816$ nm⁻¹. This gives $R\approx0.34$ for 10 nm, 0.62 for 20 nm and 0.86 for 40 nm. The 10 nm film has already fallen below one half before its own critical angle is reached.

The next table includes absorption in film and substrate, but no dispersion correction for silicon. A correction of about 0.25 electron per silicon atom would shift the listed errors by up to 0.8 percentage points, most at 10 nm. The film's $\delta$ is held fixed at the value for 3.004 g/cm³; only the thickness changes. "Apparent" is the density you would report after dividing the first half-reflectivity angle by 1.015.

| Thickness | Half-$R$ angle | Apparent density | Error |
|---|---|---|---|
| 10 nm | 0.2338° | 2.57 g/cm³ | −14.4 % |
| 20 nm | 0.2561° | 3.08 g/cm³ | +2.7 % |
| 40 nm | 0.2578° | 3.13 g/cm³ | +4.0 % |
| 80 nm | 0.2525° | 3.00 g/cm³ | −0.2 % |

The errors are relative to 3.004 g/cm³, and they change sign. Above $\theta_c$ the wave reflected at the silicon interferes with the one reflected at the surface, through the factors $\cos^2qd$ and $\sin^2qd$. Take 40 nm at 0.25275 degree, where a thick lossless film has $R=0.5$. There $k_0=0.180$, $k_s=0.087$ and $q=0.031$ nm⁻¹, and the lossless formula gives $T\approx0.24$, so $R\approx0.76$. With the absorption used in the table, $R$ is still about 0.68. The film must be tilted further before half the power is lost. The small error at 80 nm does not show that every thicker film is safe, since the phase $qd$ still varies with thickness. In the same model the error reaches about +5 percent near 28 nm and lies between −1.1 and +1.5 percent from 80 to 200 nm. From 200 to 600 nm it stays within half a percent, because absorption damps the wave returning from the silicon.

So for films like these, don't convert one point of the edge into a density. Fit the whole curve with a layer model, with the film's $\delta$ and thickness as parameters, and use the fitted $\delta$ in the density formula, with $\sin^2\theta_c$ replaced by $1-\varepsilon=2\delta$.

### Beside a real film

A density of roughly 3 g/cm³ is typical of amorphous alumina deposited near 200 °C; crystalline corundum is much denser, roughly 4 g/cm³. Thicknesses of some 10 to 100 nm are ordinary, so the thick-film assumption is the one most exposed here: in the table it costs up to 14 percent if the edge is read at half height. With $\theta_c$ known correctly, dispersion is the largest of the material and wavelength corrections sized above, at about 1 percent. The curves leave out roughness, native oxide, instrument resolution and the beam footprint. The last is easy to estimate: a beam 0.1 mm high spreads over $0.1/\sin\theta_c\approx23$ mm of surface. A shorter sample misses part of it, and the measured plateau must be corrected before any level such as one half has a meaning.

The numerical output below lists the main values used here; the lossless thin-film examples follow from them by the formulas given.

## Table of computed values

```
critical angle, given: 0.249 degree
critical angle: 4.3459 mrad
sin^2 of critical angle: 1.8886e-05
Cu K-alpha1 wavelength: 0.154059 nm
photon energy: 8.048 keV
photon energy: 295.75 hartree
classical electron radius: 2.81794e-06 nm
molar mass of Al2O3: 101.961 g/mol
electrons per Al2O3: 50
index decrement delta: 9.4432e-06
electron density: 887.1 per nm^3
mass density: 3.004 g/cm3
mass density: 3004 kg/m3
small-angle relative error: 6.3e-06
free response times omega^2: -1.000000
gain, resonance at 0.2 omega: 1.04167
R at 0.99 theta_c, integrated: 0.99996
R at 1.01 theta_c, integrated: 0.5682
half-R angle, integrated: 0.25275 degree
half-R angle / theta_c, formula: 1.01505
theta_c recovered: 0.24900 degree
film formula, largest R error: 3.1e-10
angle error assumed: 0.005 degree
density at lower angle: 2.885 g/cm3
density at upper angle: 3.126 g/cm3
linear density error: 4.0 percent
half-R misreading: 3.095 g/cm3
half-R misreading: +3.03 percent
rough f' used, Al and O: 0.20, 0.05 electrons
rough f'' used, Al and O: 0.25, 0.03 electrons
rough f'' used, Si: 0.3 electrons
density with dispersion: 2.971 g/cm3
dispersion effect: -1.09 percent
absorption ratio beta/delta: 0.0118
R at theta_c with absorption: 0.736
half-R angle with absorption: 0.25261 degree
absorption effect on reading: -0.11 percent
rough K-alpha2 excess: 0.25 percent
unresolved doublet effect: -0.17 percent
water per Al2O3 assumed: 0.2
bound-hydrogen effect: -0.45 percent
silicon electron density: 699.2 per nm^3
silicon critical angle: 0.2210 degree
film on Si: thickness, half-R angle, apparent density, error
10 nm, 0.2338 degree, 2.571 g/cm3, -14.4 percent
20 nm, 0.2561 degree, 3.084 g/cm3, +2.7 percent
40 nm, 0.2578 degree, 3.125 g/cm3, +4.0 percent
80 nm, 0.2525 degree, 2.998 g/cm3, -0.2 percent
```
